Fermi-level pinning by two sheets of interface states at different depths

**1. One sheet of states**

Let a metal with work function Φ_M carry a dielectric with electron affinity χ. The barrier for electrons is the height of the dielectric conduction-band edge above the metal Fermi level. Without charge at the interface it would be Φ_M − χ, and a change of metal would pass into the barrier in full. Interface states that exchange electrons with the metal weaken this response. The pinning factor

S = dΦ_B/dΦ_M (1)

measures what is left: S = 1 means no pinning, and S = 0 means a barrier that ignores the metal.

Measure all electron energies from the metal Fermi level and let u(x) be the conduction-band edge at distance x from the metal. The plane x = 0 is the plane of the metal's screening charge, so no potential drop inside the metal has to be added. There

u(0) = u0 = Φ_M − χ. (2)

Place one sheet of states at depth d, in a dielectric of relative permittivity ε. It has D states per unit area and energy, with D constant over the energies that matter. The sheet is neutral when it is filled up to its neutrality level, which lies at a fixed energy c below the local band edge, hence at u(d) − c. Equilibrium with the metal fills the states up to energy zero instead. If u(d) − c is positive, the states between zero and u(d) − c are empty although neutrality would have them filled. The sheet then lacks D[u(d) − c] electrons per area, and its charge is

σ = eD[u(d) − c], e > 0. (3)

The same expression gives a negative charge when the neutrality level lies below the Fermi level. A finite temperature does not alter (3) as long as the constant density extends many k_BT to both sides of the Fermi level, because as many electrons are then excited above it as are missing below it.

The force on an electron is −du/dx and also −eE, so the electric field is E = (1/e) du/dx. Assume zero field beyond the sheet. This is the flat-band condition, at which the effective work function of a gate is defined. Gauss's law across the sheet reads

0 − ε0εE = σ, so E = −σ/(ε0ε), (4)

where E is the field between metal and sheet. Multiplication by e and d gives the change of the band edge:

u(d) − u0 = −eσd/(ε0ε) = −(e²D/ε0)(d/ε)[u(d) − c]. (5)

Two abbreviations recur from here on:

q = e²D/ε0, R = d/ε. (6)

Here q is an inverse length and R is a length, the vacuum thickness with the same potential drop per charge. Collecting u(d) on the left of (5) gives

(1 + qR) u(d) = u0 + qRc. (7)

The barrier beyond the sheet is Φ_B = u(d). Since du0/dΦ_M = 1 at fixed χ,

S = 1/(1 + qR). (8)

A metal with a larger work function lifts the band edge, the sheet loses electrons, and the resulting positive change of its charge pulls the band edge part of the way back down. More states, or states further from the metal, strengthen this feedback.

**2. Two sheets**

Now let sheet 1 lie at d1 and sheet 2 at d2 > d1, with densities D1 and D2 and neutrality levels c1 and c2 below the local band edge. The permittivity is ε_a between the metal and sheet 1, and ε_b beyond sheet 1. Both sheets are filled up to the metal Fermi level. Write u1 = u(d1), u2 = u(d2), q_i = e²D_i/ε0, and

R1 = d1/ε_a, R_b = (d2 − d1)/ε_b, R2 = R1 + R_b. (9)

By (3), the charges are σ_i = eD_i(u_i − c_i). The field beyond sheet 2 is zero, so the barrier is Φ_B = u2. Gauss's law, applied from the outside inward, gives the fields in the two layers:

ε0ε_bE_b = −σ2, ε0ε_aE_a = −(σ1 + σ2). (10)

The inner layer carries the field of both sheets, the outer layer that of sheet 2 alone. With du/dx = eE, the band edges obey

u2 − u1 = −R_b q2(u2 − c2), (11)

u1 − u0 = −R1[q1(u1 − c1) + q2(u2 − c2)]. (12)

It is easiest to start from the barrier u2 and work toward the metal. Equation (11) gives

u1 = (1 + q2R_b)u2 − q2R_bc2. (13)

Equation (12), solved for u0, reads

u0 = (1 + q1R1)u1 + q2R1u2 − q1R1c1 − q2R1c2. (14)

Insert (13) into (14) and collect the terms in u2:

u0 = [(1 + q1R1)(1 + q2R_b) + q2R1]u2 − q1R1c1 − [(1 + q1R1)q2R_b + q2R1]c2. (15)

The bracket in front of u2 is du0/du2 = 1/S. Multiplied out, it is 1 + q1R1 + q2R_b + q1q2R1R_b + q2R1. The two terms linear in q2 combine through R_b + R1 = R2, which leaves

1/S = 1 + q1R1 + q2R2 + q1q2R1R_b. (16)

This is the combined pinning factor. For a uniform permittivity ε it becomes

1/S = 1 + e²(D1d1 + D2d2)/(ε0ε) + e⁴D1D2d1(d2 − d1)/(ε0ε)². (17)

The cross term is proportional to the product of the densities. Its length factors are the distance from the metal to the inner sheet and the distance between the sheets.

The barrier itself follows from (15). The bracket in front of c2 is q2R_b + q1q2R1R_b + q2R1 = q2R2 + q1q2R1R_b, so

Φ_B = S[Φ_M − χ + q1R1c1 + (q2R2 + q1q2R1R_b)c2]. (18)

The coefficients of Φ_M − χ, c1 and c2 inside the bracket add up to 1/S, so Φ_B is a weighted mean of these three energies. The cross term adds weight to the neutrality level of the outer sheet, not to that of the inner one.

**3. Where the cross term comes from**

Suppose a change of metal raises the barrier u2 by δ. The outer sheet then gains the charge eD2δ. This charge produces a drop between the sheets, and by (13) the band edge at the inner sheet rises by

δu1 = (1 + q2R_b)δ. (19)

The inner sheet therefore gains eD1(1 + q2R_b)δ, not eD1δ. The excess, eD1q2R_bδ, acts across the inner layer and requires an additional change q1R1q2R_bδ of u0. Divided by δ, this is the cross term. The outer sheet shields the barrier from the change at the metal more strongly than it shields the inner sheet. Per unit change of barrier, the inner sheet responds more strongly than it would alone.

This explains two zeros of the cross term. If the sheets coincide, R_b = 0 and both see the same band edge; their densities then simply add. If the inner sheet lies in the plane of the metal's screening charge, R1 = 0 and its charge produces no drop at all. For uniform permittivity and fixed d2, D1 and D2, the cross term varies as d1(d2 − d1). Its derivative d2 − 2d1 vanishes at d1 = d2/2, where the cross term is largest.

**4. Comparison with separate sheets, and strong pinning**

By (8), the sheets alone would give 1/S1 = 1 + q1R1 and 1/S2 = 1 + q2R2. Their product is

1/(S1S2) = 1 + q1R1 + q2R2 + q1q2R1R2. (20)

Subtract (16) and use R2 − R_b = R1:

1/S = 1/(S1S2) − q1q2R1². (21)

The pinning factors of separate sheets therefore do not multiply. The product would require the band edge at the inner sheet to change by 1 + q2R2 per unit change of barrier. By (19) it changes by only 1 + q2R_b, because the drop that the outer charge causes across the inner layer lies between the metal and the inner sheet. For nonzero densities and 0 < d1 < d2, the cross term in (16) and the last term in (21) are both positive, so

S1S2 < S < 1/(1 + q1R1 + q2R2). (22)

The two limits of strong pinning differ. If D2 grows without bound at fixed D1, the weight of c2 in (18) dominates, and Φ_B tends to c2. If D1 grows without bound at fixed D2, the terms containing q1 dominate. Then 1/S approaches q1R1(1 + q2R_b), S tends to zero, and

Φ_B → (c1 + q2R_bc2)/(1 + q2R_b). (23)

The dense inner sheet fixes the band edge at its own position, u1 = c1. If c2 differs from c1, the outer sheet still holds a charge and shifts the barrier toward c2. A barrier that no longer depends on the metal therefore need not equal the neutrality level of the states that pin it.

**5. A sheet that does not follow, and a field in the dielectric**

Equation (16) requires that the metal fixes the filling of both sheets. Suppose instead that σ2 has the same value for every metal. In (11) and (12) the term q2(u2 − c2) is then a constant, so du2 = du1 and du0 = (1 + q1R1)du1. This gives

S = 1/(1 + q1R1). (24)

The frozen sheet shifts the barrier but drops out of the pinning factor, and the cross term disappears with it.

Next let both sheets follow the metal again, but let a fixed field F exist beyond sheet 2, counted positive when it raises the band edge away from the metal. With P = eε_bF, Gauss's law adds P to the right-hand factors of (11) and (12):

u2 − u1 = R_b[P − q2(u2 − c2)],
u1 − u0 = R1[P − q1(u1 − c1) − q2(u2 − c2)]. (25)

Solved as before, the first line adds −R_bP to u1 in (13), and the second adds −R1P to u0 in (14). At fixed u0 the change δu2 caused by the field satisfies

0 = δu2/S − P[(1 + q1R1)R_b + R1], (26)

and therefore

δu2 = S eε_bF(R2 + q1R1R_b). (27)

The shift does not depend on Φ_M. A fixed field moves u(d2) for all metals by the same amount and leaves S unchanged. If the field itself varies from metal to metal, as it can at a fixed gate voltage, this conclusion does not apply.

**6. A gate on a high-k dielectric**

The following values are rough and lie in the regime of a metal gate such as TiN on HfO2. The inner sheet stands for metal-induced gap states and the outer one for defects such as oxygen vacancies. Take D1 = 8 × 10¹³ and D2 = 4 × 10¹³ cm⁻² eV⁻¹, d1 = 0.25 nm, d2 = 1.00 nm, ε_a = 6, ε_b = 20, c1 = 2.0 eV, c2 = 1.6 eV and χ = 2.4 eV. The smaller ε_a expresses weaker screening close to the metal; at such a distance a permittivity is a model parameter, not a bulk property.

With e/ε0 = 18.095 V nm and densities of 0.8 and 0.4 nm⁻² eV⁻¹,

q1 = 18.095 × 0.8 = 14.476 nm⁻¹, q2 = 18.095 × 0.4 = 7.238 nm⁻¹,

R1 = 0.25/6 = 0.04167 nm, R_b = 0.75/20 = 0.03750 nm, R2 = 0.07917 nm.

The products are q1R1 = 0.603, q2R2 = 0.573 and q2R_b = 0.271. The cross term is 0.6032 × 0.2714 = 0.1637, and

1/S = 1 + 0.603 + 0.573 + 0.164 = 2.340, S = 0.427. (28)

Without the cross term S would be 0.460, which is 7.5% above the value in (28). The product of the single-sheet factors, 0.624 × 0.636 = 0.397, is 7% below it. As a test of the elimination, Poisson's equation was solved on a grid for the same parameters, with Fermi-Dirac filling at 300 K and a constant density of states reaching 20 eV to either side of each neutrality level. Solutions with both sheets and with each alone give three values of 1/S. Together with 1/S = 1 for no sheet, they isolate the cross term, again 0.1637.

For a metal with Φ_M = 4.1 eV, u0 = 1.7 eV, and (18) gives

Φ_B = 0.4274 × [1.7 + 0.603 × 2.0 + (0.573 + 0.164) × 1.6] eV = 1.75 eV. (29)

For Φ_M = 5.1 eV the same sum gives 2.17 eV. The effective work functions Φ_B + χ are 4.15 and 4.57 eV: one electronvolt between the metals has shrunk to 0.43 eV.

The charges show how the sheets share the work. At Φ_M = 5.1 eV the band edge at the inner sheet is 2.33 eV. The sheets lack 2.6 × 10¹³ and 2.3 × 10¹³ electrons per cm². At 4.1 eV the inner sheet has the opposite sign, with an excess of 1.7 × 10¹³ cm⁻², while the outer one still lacks 0.6 × 10¹³ cm⁻². Between the two metals the inner charge changes by 1.02 × 10¹⁴ cm⁻² per eV of barrier. This is D1(1 + q2R_b), larger than D1 by the 27% that (19) requires.

If the inner sheet were made very dense, (23) would give (2.0 + 0.271 × 1.6)/1.271 = 1.91 eV, and not c1 = 2.0 eV. A field of 1 MV/cm beyond the outer sheet corresponds to eε_bF = 2 eV/nm and by (27) shifts the barrier by 0.427 × 2 × (0.0792 + 0.603 × 0.0375) = 0.087 eV.

**7. How far the numbers can be trusted**

The result depends strongly on the layer next to the metal. By (16), ε_a = 4 instead of 6 gives S = 0.35, and ε_a = 10 gives S = 0.52. The position of the screening plane matters as well. If this plane lies 0.05 nm further back, behind a vacuum-like layer, R1 and R2 both grow by 0.05 nm while R_b stays the same. Then

1/S = 1 + 14.476 × 0.0917 + 7.238 × 0.1292 + 14.476 × 0.0917 × 0.271 = 3.62, (30)

and S falls to 0.28, about 35% below the value in (28). So small a distance matters because its R of 0.05 nm exceeds the whole R1. A screening plane known only to a tenth of a nanometre does not determine S well.

The width of the states in energy can matter as much, depending on the metal. At Φ_M = 5.1 eV the neutrality level of the outer sheet lies 2.17 − 1.6 = 0.57 eV above the Fermi level. If the states of each sheet extend only 0.5 eV to either side of their neutrality level, those of the outer sheet are nearly all empty and can give up few further electrons. The local pinning factor at this metal then rises to 0.62, close to the value for the inner sheet alone. At 4.1 and 4.6 eV it stays at 0.43, and the barrier difference between the metals of 4.1 and 5.1 eV grows only from 0.43 to 0.46 eV. With states extending 1 eV to either side, even 400 K changes the barrier at this metal by less than 10⁻⁷ eV.

Spreading the states in depth changes S by less than 0.04 here. If the inner density decays as exp(−x/d1), with the total held fixed, S becomes 0.46. The main cause is the permittivity step. The drop per charge grows as x/ε_a up to d1 but more slowly beyond, so its average over the decaying states is R1(1 − 1/e′) + (d1/ε_b)/e′ = 0.031 nm, where e′ = 2.718, instead of 0.042 nm. Spreading the outer sheet evenly over 0.5 nm about d2 changes S to 0.424. The average of R2 is then unchanged, but slices of the sheet at different depths have positive cross terms among themselves, which lower S.

Equilibrium with the outer sheet depends on tunnelling. For a constant barrier Φ_B and tunnelling mass m, a rough estimate of the exchange time is

τ = τ0 exp(2κd2), κ = (2mΦ_B)^(1/2)/ħ. (31)

With an attempt time τ0 = 10⁻¹³ s and Φ_B = 2.17 eV, τ is about 10⁻¹⁰ s for m = 0.2 electron masses and 4 × 10⁻⁷ s for the free mass. Both are below a measuring period of 10⁻⁶ s, the second by less than a factor of three. The value 2.17 eV is the lowest point of a band edge that falls from 2.7 eV at the metal; integrating κ over this profile raises the second time to 6 × 10⁻⁷ s, within a factor of two of the period. The estimate leaves out lattice relaxation at the defect, which can make the exchange much slower, so it does not prove that the outer sheet reaches equilibrium. A slower sheet may keep a charge from an earlier bias. If that charge is the same for every metal, (24) gives S = 0.62.

At Φ_M = 5.1 eV the outer layer carries 2.1 MV/cm, below the breakdown field of HfO2, which is roughly 5 MV/cm. The inner layer carries 15 MV/cm. The total drop across it is 0.37 V, so an electron cannot gain the energy of the band gap, several eV, within it. A linear permittivity is nevertheless doubtful at such a field, and its error has not been estimated here.

The outer charges are also not a smooth sheet. Their mean spacing is 2.1 nm, about twice their depth. In a uniform medium of permittivity ε_b, the image energy of one charge, e²/(16πε0ε_bd2), is 0.018 eV. This is not the whole error of treating the charges as a smooth sheet. The rest depends on how the charges are arranged. In the uniform medium the smooth sheet gives a potential of 0.21 V at its own depth. If the charges keep apart, as on a square lattice, this average contains a share of each charge's own potential, which does not act on that charge, and the other charges give only 0.11 V at a site. If the charges are placed independently at random, the mean potential from the others equals the sheet value, but it fluctuates from site to site, with the central two thirds of sites between about 0.11 and 0.28 V. These figures leave out the response of the inner sheet. The model is a mean-field description, and either error is of order 0.1 V here.

Set beside a real TiN/HfO2 gate, the bulk permittivity of 20 and the nanometre depth scale are ordinary, but the outer density is high and describes a strongly defective interface. With a tenth of D2 and everything else fixed, 1/S = 1 + 0.603 + 0.057 + 0.016 = 1.68 and S = 0.60, so the cross term supplies about 1% of 1/S. Real vacancy levels also form bands of limited width, which breaks the assumption of constant D; in the 0.5 eV case above the local slope at Φ_M = 5.1 eV changes from 0.43 to 0.62, and the slope between the two metals from 0.43 to 0.46. Reactions between metal and dielectric can add dipoles that differ from metal to metal and that (2) omits. The value 0.43 is thus the response of the stated model, not a prediction for a particular gate. The remaining digits of the quantities used here are in the numerical output below.

Computed results

```
random contacts: worst relative error of S 2.5e-13
random contacts: worst barrier error 1.1e-15 eV
input D1, D2: 8.0e+13, 4.0e+13 cm^-2 eV^-1
input depths d1, d2: 0.25, 1.00 nm
input permittivities eps_a, eps_b: 6, 20 (relative)
input c1, c2, electron affinity: 2.0, 1.6, 2.4 eV
input metal work functions: 4.1, 5.1 eV
e/eps0: 18.095 V nm
q1, q2: 14.476, 7.238 nm^-1
R1, Rb, R2: 0.04167, 0.03750, 0.07917 nm
q1*R1: 0.6032 (no unit)
q2*R2: 0.5730 (no unit)
q2*Rb: 0.2714 (no unit)
cross term, formula: 0.1637 (no unit)
cross term, from Poisson solver: 0.1637 (no unit)
1/S: 2.3399 (no unit)
S, formula and solver: 0.4274, 0.4274 (no unit)
S with inner, outer sheet alone: 0.6238, 0.6357 (no unit)
S without cross term: 0.4595 (no unit)
S as product of single-sheet factors: 0.3965 (no unit)
barriers for the two metals: 1.746, 2.173 eV
effective work functions: 4.146, 4.573 eV
band edge at inner sheet: 1.785, 2.329 eV
inner sheet charge/e: -1.72e+13, 2.63e+13 cm^-2
outer sheet charge/e: 5.83e+12, 2.29e+13 cm^-2
inner charge/e per eV of barrier: 1.017e+14 cm^-2 eV^-1
barrier for very dense inner sheet: 1.915 eV
S with outer sheet frozen: 0.6238 (no unit)
barrier shift by outer field of 1 MV/cm: 0.087 eV
S, screening plane 0.05 nm further back: 0.2761 (no unit)
S, inner states decaying over 0.25 nm: 0.4561 (no unit)
S, outer states spread over 0.5 nm: 0.4236 (no unit)
barrier change, 400 K and states within 1 eV: 4.6e-08 eV
S at 5.1 eV metal, states within 0.5 eV: 0.6189 (no unit)
fields in inner, outer layer at 5.1 eV: 14.8, 2.1 MV/cm
voltage drop over inner layer: 0.371 V
spacing of outer charges: 2.09 nm
image energy of an outer charge: 0.018 eV
input attempt time, measuring period: 1e-13, 1e-06 s
tunnel time to outer sheet, mass 0.2 m_e: 8.6e-11 s
tunnel time to outer sheet, mass 1.0 m_e: 3.6e-07 s
```
